# Stretched-exponential defect annealing by dispersive hydrogen in amorphous silicon: verification in Python

```python
"""Defect annealing by hydrogen that moves through an exponential trap ladder.
Result under test: N_d(t)/N_d(0) = exp[-(t/tau)^beta], beta = T/T0, with
(nu tau)^beta = K/Lam, K = pi beta Gamma(1+beta)/sin(pi beta), Lam = q n_H/N_t.
nu: release rate of the shallowest trap; q: defect/trap capture coefficient ratio;
n_H, N_t, N_d: densities of hydrogen, traps, defects; h = -ln[N_d(t)/N_d(0)].
The law is compared with direct time integration of the trap occupations,
including trap filling and hydrogen consumption, and its failures are shown.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.special import gamma, digamma

kB = k_joule / charge                 # eV/K
T, T0 = 360.0, 600.0                  # K
E1, nu0 = 0.8, 1e13                   # eV, 1/s
Nt, nH, Nd = 1e22, 1e17, 1e15         # cm^-3
q = 20.0
R, Dm = 5e-8, 1e-3                    # cm, cm^2/s
beta = T / T0
Lam = q * nH / Nt
nu = nu0 * np.exp(-E1 / (kB * T))
sigma_d = 4 * np.pi * R * Dm
omega_c = sigma_d / q * Nt


def K_factor(b):
    return np.pi * b * gamma(1 + b) / np.sin(np.pi * b)


def reduced_tau(b):
    return (K_factor(b) / Lam) ** (1 / b)


class Ladder:
    """Time integration in units of 1/nu; mobile hydrogen is quasi-steady.
    u = trap occupation relative to its value after the first capture.
    c = n_H/N_t, a = N_d(0)/n_H, depth_max in units of k T0."""

    def __init__(self, b, ratio, c, a=0.0, depth_max=25.0, t_ref=None):
        edges = np.linspace(0, depth_max, 121)
        g = np.exp(-edges[:-1]) - np.exp(-edges[1:])
        g /= g.sum()
        rate = np.exp(-(edges[:-1] + edges[1:]) / (2 * b))

        def capture_flux(u, h):
            room = np.dot(g, 1 - c * u) + ratio * c * a * np.exp(-h)
            return np.dot(g * rate, u) / room

        def rhs(t, z):
            u, h = z[:-1], z[-1]
            phi = capture_flux(u, h)
            return np.append(phi * (1 - c * u) - rate * u, ratio * c * phi)

        t_ref = reduced_tau(b) if t_ref is None else t_ref
        times = t_ref * np.logspace(-3, 2, 401)
        start = np.append(np.ones(g.size), ratio * c)  # first flight counted
        sol = solve_ivp(rhs, (0, times[-1] * 1.001), start, method="BDF",
                        t_eval=times, rtol=1e-6, atol=1e-10)
        assert sol.success
        self.h = sol.y[-1]
        lt = np.log(times)
        self.h_of = CubicSpline(lt, self.h)
        self.hydrogen_of = CubicSpline(lt, g @ sol.y[:-1])
        flux = [capture_flux(z[:-1], z[-1]) for z in sol.y.T]
        self.flux_of = CubicSpline(lt, flux)
        self.deep_fill_of = CubicSpline(lt, c * sol.y[-2])
        self.lnt_of_lnh = CubicSpline(np.log(self.h), lt)

    def time_at(self, level):
        return float(np.exp(self.lnt_of_lnh(np.log(level))))

    def exponent_at(self, level):
        return float(1 / self.lnt_of_lnh(np.log(level), 1))


# Nearly ideal conditions: same Lam, but traps stay almost empty
def ideal(b, **kw):
    return Ladder(b, 1000.0, Lam / 1000.0, **kw)


x_tau = reduced_tau(beta)
tau = x_tau / nu
base = ideal(beta)
slope_ideal = base.exponent_at(1)
assert abs(slope_ideal - beta) < 0.01
for m in (0.1, 1.0, 10.0):
    assert abs(base.h_of(np.log(m * x_tau)) / m**beta - 1) < 0.02

# Dispersive diffusion coefficient
flux_formula = (np.sin(np.pi * beta) / (np.pi * beta * gamma(beta))
                * x_tau ** (beta - 1))
flux_ladder = float(base.flux_of(np.log(x_tau)))
assert abs(flux_ladder / flux_formula - 1) < 0.02
D_tau = Dm * nu / omega_c * flux_formula
D_tau_ladder = Dm * nu / omega_c * flux_ladder

# Other temperatures: exponent follows T/T0
slope_300 = ideal(300 / T0).exponent_at(1)
slope_480 = ideal(480 / T0).exponent_at(1)
assert abs(slope_300 - 0.5) < 0.01
assert abs(slope_480 - 0.8) < 0.04    # slow (nu t)^(beta-1) correction

# Apparent activation energy from two neighbouring temperatures
dlnK = 1 + beta * digamma(1 + beta) - np.pi * beta / np.tan(np.pi * beta)
E_tau = E1 + kB * T0 * (np.log(K_factor(beta) / Lam) - dlnK)
log_time = []
for temp in (355.0, 365.0):
    rate0 = nu0 * np.exp(-E1 / (kB * temp))
    log_time.append(np.log(ideal(temp / T0).time_at(1) / rate0))
E_ladder = (log_time[0] - log_time[1]) / (1 / (kB * 355) - 1 / (kB * 365))
assert abs(E_ladder / E_tau - 1) < 0.01

# Worked example with trap filling and hydrogen consumption, and q = 1
real = Ladder(beta, q, nH / Nt, a=Nd / nH)
slope_real = real.exponent_at(1)
assert abs(slope_real - beta) < 0.05
assert abs(real.h_of(np.log(x_tau)) - 1) < 0.15
filling = Ladder(beta, 1.0, Lam)
slope_fill1, slope_fill3 = filling.exponent_at(1), filling.exponent_at(3)
assert slope_fill3 > beta + 0.05

# Scarce hydrogen: its survival is a Mittag-Leffler function
scarce = Ladder(beta, 200.0, Lam / 2e5, a=1000.0)
mp.mp.dps = 70


def mittag_leffler(z):
    b = mp.mpf(beta)
    return float(mp.fsum((-mp.mpf(z)) ** n / mp.gamma(1 + b * n)
                         for n in range(300)))


ml_rows = []
for z in (0.1, 1.0, 10.0):
    t_rel = (z / gamma(1 + beta)) ** (1 / beta)
    survival = float(scarce.hydrogen_of(np.log(t_rel * x_tau)))
    exact = mittag_leffler(z)
    stretched = np.exp(-z / gamma(1 + beta))
    assert abs(survival / exact - 1) < 0.02
    ml_rows.append((t_rel, survival, exact, stretched))
assert ml_rows[-1][1] > 100 * ml_rows[-1][3]

# Defects created one tau after the trapping clock started
def aged(m):
    return float(base.h_of(np.log((1 + m) * x_tau)) - base.h_of(np.log(x_tau)))


slope_aged = np.log(aged(0.10) / aged(0.05)) / np.log(2)
assert abs(aged(0.10) / (1.10**beta - 1) - 1) < 0.03
assert slope_aged > 0.95

# Nearly exponential decay at h = 1: T/T0 = 1.5, or trap depths cut at 5 k T0
hot = ideal(1.5, t_ref=3 / Lam)
slope_hot = hot.exponent_at(1)
hot_flux = float(hot.flux_of(np.log(hot.time_at(1))))
assert abs(slope_hot - 1) < 0.03 and abs(hot_flux * 3 - 1) < 0.03
slope_cut = ideal(beta, depth_max=5.0).exponent_at(1)
assert abs(slope_cut - 1) < 0.03

# Local depletion: radial finite differences at the Laplace inversion nodes
eps = np.sqrt(4 * np.pi * R**3 * nH * gamma(1 + beta)) / gamma(1 + beta / 2)
M = 12
theta = np.arange(1, M) * np.pi / M
cot = 1 / np.tan(theta)
radius = 2 * M / (5 * tau)
nodes = np.append(radius + 0j, radius * theta * (cot + 1j))
weights = np.append(0.5 + 0j, 1 + 1j * (theta + (theta * cot - 1) * cot))
mp.mp.dps = 20
s_phi = np.array([s + omega_c * complex(mp.hyp2f1(1, beta, 1 + beta, -nu / s))
                  for s in nodes])
kappa2 = s_phi / Dm
x = np.linspace(0, np.log(30 / np.sqrt(abs(kappa2)).min() / R), 3001)
dx = x[1] - x[0]
extra = []
for k2 in kappa2:
    sink = k2 * R**2 * np.exp(2 * x[1:-1])
    band = np.zeros((3, x.size - 2), complex)
    band[0, 1:] = 1 / dx**2 + 0.5 / dx
    band[1] = -2 / dx**2 - sink
    band[2, :-1] = 1 / dx**2 - 0.5 / dx
    source = -sink
    source[-1] -= 1 / dx**2 + 0.5 / dx
    v = solve_banded((1, 1), band, source)
    extra.append((4 * v[0] - v[1]) / (2 * dx) - 1)
transform = sigma_d * nH * np.array(extra) / (s_phi * nodes)
eps_num = radius / M * np.sum((np.exp(nodes * tau) * transform * weights).real)
assert abs(eps_num / eps - 1) < 0.02

print(f"T = {T:.0f} K, T0 = {T0:.0f} K, beta = T/T0 = {beta:.3f}")
print(f"onset E_1 = {E1:.2f} eV, nu0 = {nu0:.1e} 1/s")
print(f"N_t = {Nt:.1e}, n_H = {nH:.1e}, N_d = {Nd:.1e} cm^-3")
print(f"capture ratio q = {q:.0f}, Lam = {Lam:.2e}")
print(f"R = {R:.1e} cm, D_m = {Dm:.1e} cm^2/s")
print(f"kT = {kB*T:.5f} eV, kT0 = {kB*T0:.5f} eV")
print(f"nu = {nu:.3f} 1/s, omega_c = {omega_c:.3e} 1/s")
print(f"K = {K_factor(beta):.4f}, nu*tau = {x_tau:.3e}")
print(f"tau = {tau:.3e} s = {tau/3600:.2f} h")
print(f"D(tau), formula = {D_tau:.3e} cm^2/s")
print(f"D(tau), ladder = {D_tau_ladder:.3e} cm^2/s")
print(f"d ln K/d ln beta = {dlnK:.4f}")
print(f"E_tau: formula {E_tau:.4f} eV, ladder {E_ladder:.4f} eV")
print("t/tau, N_d/N_d(0): law, ideal ladder, example ladder")
for m in (0.1, 1.0, 10.0):
    lt = np.log(m * x_tau)
    print(f"  {m:5.1f}  {np.exp(-m**beta):.5f}  "
          f"{np.exp(-base.h_of(lt)):.5f}  {np.exp(-real.h_of(lt)):.5f}")
print("local exponent d ln h/d ln t (at h = 1 unless stated):")
print(f"  ideal, 300 K (T/T0 = 0.5): {slope_300:.4f}")
print(f"  ideal, 360 K (T/T0 = 0.6): {slope_ideal:.4f}")
print(f"  ideal, 480 K (T/T0 = 0.8): {slope_480:.4f}")
print(f"  example, q = 20: {slope_real:.4f}")
print(f"  q = 1, same Lam: {slope_fill1:.4f}; at h = 3: {slope_fill3:.4f}")
print(f"  T/T0 = 1.5: {slope_hot:.4f}")
print(f"  trap depths cut at 5 kT0: {slope_cut:.4f}")
print(f"  defects made at t_a = tau, t = 0.05-0.10 tau: {slope_aged:.4f}")
fill_real = float(real.deep_fill_of(np.log(real.time_at(1))))
fill_one = float(filling.deep_fill_of(np.log(filling.time_at(1))))
print(f"deep-trap filling at h = 1: q=20 {fill_real:.4f}, q=1 {fill_one:.4f}")
print("scarce H: t/tau_H, survival: ladder, Mittag-Leffler, stretched")
for row in ml_rows:
    print(f"  {row[0]:8.4f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.3e}")
print(f"depletion term eps: formula {eps:.5f}, radial solution {eps_num:.5f}")
print("done: every assertion held")
```

Printed output:

```
T = 360 K, T0 = 600 K, beta = T/T0 = 0.600
onset E_1 = 0.80 eV, nu0 = 1.0e+13 1/s
N_t = 1.0e+22, n_H = 1.0e+17, N_d = 1.0e+15 cm^-3
capture ratio q = 20, Lam = 2.00e-04
R = 5.0e-08 cm, D_m = 1.0e-03 cm^2/s
kT = 0.03102 eV, kT0 = 0.05170 eV
nu = 63.167 1/s, omega_c = 3.142e+11 1/s
K = 1.7709, nu*tau = 3.790e+06
tau = 6.000e+04 s = 16.67 h
D(tau), formula = 1.592e-16 cm^2/s
D(tau), ladder = 1.590e-16 cm^2/s
d ln K/d ln beta = 1.6881
E_tau: formula 1.1826 eV, ladder 1.1840 eV
t/tau, N_d/N_d(0): law, ideal ladder, example ladder
    0.1  0.77788  0.77737  0.77715
    1.0  0.36788  0.36783  0.36563
   10.0  0.01867  0.01868  0.01623
local exponent d ln h/d ln t (at h = 1 unless stated):
  ideal, 300 K (T/T0 = 0.5): 0.5001
  ideal, 360 K (T/T0 = 0.6): 0.5994
  ideal, 480 K (T/T0 = 0.8): 0.7819
  example, q = 20: 0.6040
  q = 1, same Lam: 0.7137; at h = 3: 0.8422
  T/T0 = 1.5: 0.9927
  trap depths cut at 5 kT0: 0.9940
  defects made at t_a = tau, t = 0.05-0.10 tau: 0.9863
deep-trap filling at h = 1: q=20 0.0488, q=1 0.6321
scarce H: t/tau_H, survival: ladder, Mittag-Leffler, stretched
    0.0260  0.89627  0.89659  8.941e-01
    1.2064  0.41370  0.41333  3.265e-01
   55.9968  0.04671  0.04659  1.379e-05
depletion term eps: formula 0.01320, radial solution 0.01321
done: every assertion held
```
